# Choosing the smoothing length for electron energy distributions from Langmuir probes: test program

```python
"""Regularised second differentiation of a noisy Langmuir-probe current.

Result under test: minimising sum (y-z)^2 + (ell/h)^6 sum (third difference
of z)^2 and using z'' for the electron energy distribution f gives the risk
  R = (5/3) ell^4 J^2 + sigma^2 h W^2 / (36 ell^5)   for h << ell << T,
smallest at ell^9 = sigma^2 h W^2 / (48 J^2).
U: retarding voltage (V); h: voltage step; sigma: current noise (A);
ell: smoothing length (V); J: third derivative of current at U=0;
W: upper limit of the evaluation window (V); T: temperature (eV);
R: integral over 0<U<W of U*(error of second derivative)^2.
"""
import numpy as np
from scipy.constants import e, m_e
from scipy.integrate import quad
from scipy.optimize import minimize_scalar

# Probe, plasma and sweep
radius, length = 0.05e-3, 10e-3
area = 2 * np.pi * radius * length
density = 1e16
parts = [(0.9, 3.0), (0.1, 8.0)]      # (fraction, temperature in eV)
h, N, W, sigma = 0.05, 801, 25.0, 1e-6
U = h * np.arange(N)
Uc = U[1:-1]
window = Uc <= W + 1e-9
weight = Uc * h * window
speed_unit = np.sqrt(2 * e / m_e)     # speed of a 1 eV electron


def amplitude(fraction, T):
    return e * area * density * fraction * np.sqrt(8*e*T/(np.pi*m_e)) / 4


def current(u, derivative=0):
    return sum(amplitude(a, T) * (-1/T)**derivative * np.exp(-u/T)
               for a, T in parts)


def eedf_from_curvature(u, curvature):
    return 2 * np.sqrt(2 * m_e * e * u) * curvature / (e**2 * area)


def eepf(E):
    """True f/sqrt(E) of the two-temperature plasma."""
    return sum(density * a * 2/np.sqrt(np.pi) * T**-1.5 * np.exp(-E/T)
               for a, T in parts)


def current_by_velocity_integral(u, f_over_root, wmax):
    """Flux of electrons whose normal energy exceeds u; w = sqrt(energy)."""
    x, q = np.polynomial.legendre.leggauss(120)
    low = np.sqrt(u)
    wn = low + (wmax - low) * (x + 1) / 2
    wt = wmax * (x + 1) / 2
    qn, qt = q * (wmax - low) / 2, q * wmax / 2
    energy = wn[:, None]**2 + wt[None, :]**2
    return e * area * speed_unit * ((qn*wn) @ f_over_root(energy) @ (qt*wt))


# Collection integral and its inversion
for u in (1.0, 5.0, 15.0):
    direct = current_by_velocity_integral(u, eepf, 18.0)
    assert abs(direct / current(u) - 1) < 1e-8


def flat_topped(E):
    return 1e15 * np.exp(-(E / 6.0)**2)


d, u0 = 0.1, 4.0
stencil = np.array([-1, 16, -30, 16, -1]) / (12 * d**2)
samples = [current_by_velocity_integral(u0 + k*d, flat_topped, 6.0)
           for k in (-2, -1, 0, 1, 2)]
recovered = eedf_from_curvature(u0, stencil @ np.array(samples))
assert abs(recovered / (np.sqrt(u0) * flat_topped(u0)) - 1) < 1e-5

# Exact bias and variance from the singular vectors of the penalty
D2 = np.diff(np.eye(N), 2, axis=0)
D3 = np.diff(np.eye(N), 3, axis=0)
_, sv, Vt = np.linalg.svd(D3, full_matrices=True)
penalty = np.r_[sv**2, 0.0, 0.0, 0.0]
modes = D2 @ Vt.T / h**2
modes_sq = modes**2


def estimate(ell, data):
    gain = 1 / (1 + (ell/h)**6 * penalty)
    return modes @ (gain * (Vt @ data))


def variance(ell, noise):
    gain = 1 / (1 + (ell/h)**6 * penalty)
    return noise**2 * (modes_sq @ gain**2)


def risk(ell, signal, curvature, noise):
    bias2 = np.sum(weight * (estimate(ell, signal) - curvature)**2)
    return bias2, np.sum(weight * variance(ell, noise))


def best_length(signal, curvature, noise):
    res = minimize_scalar(
        lambda q: np.log(sum(risk(np.exp(q), signal, curvature, noise))),
        bounds=(np.log(0.15), np.log(3.0)), method="bounded",
        options={"xatol": 1e-6})
    return np.exp(res.x)


def rule(noise, J):
    return (noise**2 * h * W**2 / (48 * J**2))**(1/9)


# Continuum response of the curvature to exp(-r t) on a half line
roots = np.array([-1, np.exp(2j*np.pi/3), np.exp(-2j*np.pi/3)])


def half_line(t, r):
    m = np.arange(1, 4)
    b = np.linalg.solve(roots[None, :]**m[:, None],
                        (-(-r)**m / (1 - r**6)).astype(complex))
    layer = np.exp(np.multiply.outer(t, roots)) @ b
    return np.exp(-r*t) / (1 - r**6) + layer.real


T_test, ell_test = 5.0, 1.5
r_test = ell_test / T_test
matrix_response = estimate(ell_test, np.exp(-U/T_test)) * T_test**2
shift = np.exp(h / (2*T_test))        # end lies half a step before U=0
continuum = shift * half_line((Uc + h/2)/ell_test, r_test)
profile_gap = np.max(np.abs(matrix_response - continuum)[window])
assert profile_gap < 0.003
edge_matrix = matrix_response[0] / shift
edge_formula = 1 / ((1 + r_test) * (1 + r_test + r_test**2))
assert abs(edge_matrix / edge_formula - 1) < 0.005

# Variance constants; tolerance allows for finite h/ell
scaled_var = variance(ell_test, 1.0) * ell_test**5 / h
var_mid, var_edge = scaled_var[N//2 - 1], scaled_var[0]
assert abs(var_mid * 18 - 1) < 0.01
assert abs(var_edge * 3 - 1) < 0.02

# Boundary-layer shape and its weighted square
small = 1e-4


def layer_error(t):
    return (np.exp(-small*t) - half_line(t, small)) / small


for t in (0.0, 0.7, 2.5):
    a = np.sqrt(3) * t / 2
    phi = np.exp(-t) + np.exp(-t/2) * (np.cos(a) + np.sin(a)/np.sqrt(3))
    assert abs(layer_error(t) - phi) < 1e-3
layer_const = quad(lambda t: t * layer_error(t)**2, 0, 50, limit=200)[0]
assert abs(layer_const - 5/3) < 2e-3

# Optimum rule against exact matrix risk, for ell << T
T_hot = 10.0
sig_hot, curv_hot = np.exp(-U/T_hot), np.exp(-Uc/T_hot) / T_hot**2
J_hot = -1 / T_hot**3
noise_a = np.sqrt(48 * J_hot**2 * 0.5**9 / (h * W**2))
noise_b = 4 * noise_a
opt_a = best_length(sig_hot, curv_hot, noise_a)
opt_b = best_length(sig_hot, curv_hot, noise_b)
exponent = np.log(opt_b / opt_a) / np.log(noise_b / noise_a)
b2, v = risk(opt_a, sig_hot, curv_hot, noise_a)
ratio_hot = b2 / v
# tolerances cover corrections of first order in ell/T and h/ell
assert abs(opt_a / rule(noise_a, J_hot) - 1) < 0.1
assert abs(exponent - 2/9) < 0.015
assert abs(ratio_hot / 1.25 - 1) < 0.1

# Worked example
signal, true_curv = current(U), current(Uc, 2)
norm = np.sum(weight * true_curv**2)
ell_opt = best_length(signal, true_curv, sigma)
risk_opt = sum(risk(ell_opt, signal, true_curv, sigma))
ell_rule = rule(sigma, current(0.0, 3))
rng = np.random.default_rng(12345)

# Direct solution of the normal equations for many noisy sweeps
mc_ratios = []
for ell in (0.2, ell_opt, 1.2):
    sweeps = signal[:, None] + sigma * rng.standard_normal((N, 400))
    normal_matrix = np.eye(N) + (ell/h)**6 * D3.T @ D3
    smooth = np.linalg.solve(normal_matrix, sweeps)
    err = np.diff(smooth, 2, axis=0)/h**2 - true_curv[:, None]
    observed = np.mean(weight @ err**2)
    mc_ratios.append(observed / sum(risk(ell, signal, true_curv, sigma)))
assert max(abs(np.array(mc_ratios) - 1)) < 0.05

# Choice of ell from one noisy sweep alone
data = signal + sigma * rng.standard_normal(N)
sigma_hat = np.sqrt(np.mean(np.diff(data, 4)**2) / 70)
near = U <= 3.0
slope, intercept = np.polyfit(U[near], np.log(data[near]), 1)
J_hat = np.exp(intercept) * slope**3
ell_data = rule(sigma_hat, J_hat)
excess = sum(risk(ell_data, signal, true_curv, sigma)) / risk_opt
assert excess < 1.15

print(f"probe area = {area*1e6:.4f} mm^2")
print(f"current at plasma potential = {current(0.0)*1e3:.4f} mA")
print(f"I''(0) = {current(0.0, 2)*1e6:.2f} uA/V^2")
print(f"I'''(0) = {current(0.0, 3)*1e6:.2f} uA/V^3")
print(f"noise = {sigma*1e6:.2f} uA, step = {h} V, samples = {N}")
raw_sd = np.sqrt(6) * sigma / h**2
print(f"raw second-difference noise = {raw_sd*1e6:.1f} uA/V^2")
raw_rel = np.sqrt(np.sum(weight) * raw_sd**2 / norm)
print(f"raw relative EEDF error = {100*raw_rel:.0f} %")
print(f"test T = {T_test} eV, ell = {ell_test} V:")
print(f"  largest profile gap matrix-continuum = {profile_gap:.1e}")
print(f"  end factor matrix, formula = {edge_matrix:.4f}, "
      f"{edge_formula:.4f}")
print(f"  variance constant interior, end = {var_mid:.5f}, {var_edge:.5f}")
print(f"layer constant (5/3 expected) = {layer_const:.4f}")
print(f"test T = {T_hot} eV: exact ell, rule = {opt_a:.4f}, "
      f"{rule(noise_a, J_hot):.4f} V")
print(f"  noise exponent = {exponent:.4f} (2/9 = {2/9:.4f})")
print(f"  squared bias/variance at optimum = {ratio_hot:.3f}")
print("example, relative EEDF errors in %:")
print("  ell (V)    bias   noise   total")
bias_list = []
for ell in (0.15, 0.25, ell_opt, 0.8, 1.5):
    b2, v = risk(ell, signal, true_curv, sigma)
    bias_list.append(b2)
    row = 100 * np.sqrt(np.array([b2, v, b2 + v]) / norm)
    print(f"  {ell:7.4f} {row[0]:7.2f} {row[1]:7.2f} {row[2]:7.2f}")
assert np.all(np.diff(bias_list) > 0)
b2, v = risk(ell_opt, signal, true_curv, sigma)
print(f"exact optimum ell = {ell_opt:.4f} V, rule = {ell_rule:.4f} V")
print(f"squared bias/variance at exact optimum = {b2/v:.3f}")
print("simulated/predicted risk at ell = 0.2, optimum, 1.2 V: "
      + ", ".join(f"{x:.3f}" for x in mc_ratios))
print(f"from one sweep: sigma = {sigma_hat*1e6:.3f} uA, "
      f"T fit = {-1/slope:.3f} eV")
print(f"  I'''(0) = {J_hat*1e6:.2f} uA/V^3, ell = {ell_data:.4f} V")
print(f"  expected risk / minimum risk = {excess:.4f}")

found = estimate(ell_data, data)
mean_found = estimate(ell_data, signal)
sd_found = np.sqrt(variance(ell_data, sigma))
f_true = np.sqrt(Uc) * eepf(Uc)
f_found = eedf_from_curvature(Uc, found)
f_bias = eedf_from_curvature(Uc, mean_found) - f_true
f_sd = eedf_from_curvature(Uc, sd_found)
print("EEDF in 1e14 m^-3 eV^-1 at the data-driven ell:")
print("  E (eV)    true   found    bias      sd")
for E in (0.5, 1.0, 2.0, 5.0, 10.0, 15.0, 20.0):
    i = int(round(E/h)) - 1
    vals = np.array([f_true[i], f_found[i], f_bias[i], f_sd[i]]) / 1e14
    print(f"  {E:5.1f} " + " ".join(f"{x:8.4f}" for x in vals))
end_ratio = mean_found[0] / true_curv[0]
print(f"mean recovered/true curvature at U = {Uc[0]:.2f} V: {end_ratio:.4f}")
for name, f in (("true", f_true), ("found", f_found)):
    n_win = np.sum(f[window]) * h
    e_win = np.sum((Uc*f)[window]) * h / n_win
    print(f"{name} density, mean energy in 0-{W:.0f} eV: "
          f"{n_win/1e16:.4f}e16 m^-3, {e_win:.4f} eV")
print("all good")
```

Output:

```
probe area = 3.1416 mm^2
current at plasma potential = 1.5509 mA
I''(0) = 149.58 uA/V^2
I'''(0) = -49.09 uA/V^3
noise = 1.00 uA, step = 0.05 V, samples = 801
raw second-difference noise = 979.8 uA/V^2
raw relative EEDF error = 7513 %
test T = 5.0 eV, ell = 1.5 V:
  largest profile gap matrix-continuum = 4.3e-05
  end factor matrix, formula = 0.5534, 0.5534
  variance constant interior, end = 0.05557, 0.33329
layer constant (5/3 expected) = 1.6662
test T = 10.0 eV: exact ell, rule = 0.5148, 0.5000 V
  noise exponent = 0.2271 (2/9 = 0.2222)
  squared bias/variance at optimum = 1.269
example, relative EEDF errors in %:
  ell (V)    bias   noise   total
   0.1500    0.50   46.73   46.73
   0.2500    1.40   12.98   13.05
   0.4299    3.91    3.35    5.15
   0.8000   11.47    0.71   11.49
   1.5000   28.75    0.15   28.75
exact optimum ell = 0.4299 V, rule = 0.4013 V
squared bias/variance at exact optimum = 1.363
simulated/predicted risk at ell = 0.2, optimum, 1.2 V: 1.009, 1.004, 1.000
from one sweep: sigma = 1.017 uA, T fit = 3.431 eV
  I'''(0) = -38.22 uA/V^3, ell = 0.4259 V
  expected risk / minimum risk = 1.0008
EEDF in 1e14 m^-3 eV^-1 at the data-driven ell:
  E (eV)    true   found    bias      sd
    0.5  12.0294  10.7795  -1.2975   0.0965
    1.0  14.4440  14.4123  -0.1303   0.0908
    2.0  14.7398  15.0080   0.2579   0.0891
    5.0   8.8511   9.0823   0.0150   0.1335
   10.0   2.6566   2.5214   0.0000   0.1888
   15.0   0.8062   0.5145   0.0000   0.2313
   20.0   0.2943   0.7384   0.0000   0.2671
mean recovered/true curvature at U = 0.05 V: 0.7756
true density, mean energy in 0-25 eV: 0.9888e16 m^-3, 4.9460 eV
found density, mean energy in 0-25 eV: 0.9838e16 m^-3, 5.0210 eV
all good
```
